# Compensation removes carriers but adds charged scatterers: a numerical check

```python
# Result under test: acceptors added to an n-type crystal lower the carrier
# density n = ND - NA but raise the density of charged scatterers to
# NI = ND + NA (in general NI = n + 2 NA), so impurity-limited mobility falls.
# ND, NA: donor and acceptor densities (cm^-3); L: screening length (nm);
# k: wave number (1/nm); x: energy / kT; a_eff: effective Bohr radius (nm).
# sigma_tr = 2 pi G / (a_eff^2 k^4), G = ln(1+y) - y/(1+y), y = (2 k L)^2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import (roots_genlaguerre, spherical_jn, spherical_yn,
                           gamma, expit)

mass_ratio, eps_r, T = 0.067, 12.9, 77.0     # rough GaAs values
ND, NA_half = 1.0e15, 5.0e14
lattice_mobility = 3.0e5                     # rough size, cm2/Vs
growth_T = 900.0                             # rough growth temperature, K
m = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
kT = sc.k * T
a_eff = 4 * np.pi * eps * sc.hbar**2 / (m * sc.e**2) * 1e9
binding = sc.e**2 / (8 * np.pi * eps * a_eff * 1e-9)   # donor depth, J


def wave_number(x):
    return np.sqrt(2 * m * kT * x) / sc.hbar * 1e-9


def debye(n):
    return np.sqrt(eps * kT / (sc.e**2 * n * 1e6)) * 1e9


def G(y):
    return np.log1p(y) - y / (1 + y)


def sigma_born(k, L):
    return 2 * np.pi * G((2 * k * L)**2) / (a_eff**2 * k**4)


def speed(k):
    return sc.hbar * k * 1e9 / m


def band_density(temp):
    return 2 * (m * sc.k * temp / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


x_mob, w_mob = roots_genlaguerre(40, 1.5)


def mobility(NI, L, extra_rate=0.0):
    k = wave_number(x_mob)
    rate = NI * 1e6 * speed(k) * sigma_born(k, L) * 1e-18 + extra_rate
    return sc.e / m * np.sum(w_mob / rate) / np.sum(w_mob) * 1e4


# --- Random sites: do opposite charges cancel in the scattered intensity?
rng = np.random.default_rng(7)
trials, donors, acceptors = 20000, 40, 20
q_vec = 2 * np.pi * np.array([1.0, 2.0, 0.0])
pos_d = rng.random((trials, donors, 3))
pos_a = rng.random((trials, acceptors, 3))
amp_d = np.exp(1j * (pos_d @ q_vec))
amp_a = np.exp(1j * (pos_a @ q_vec))
random_intensity = np.mean(abs(amp_d.sum(1) - amp_a.sum(1))**2)
assert abs(random_intensity / (donors + acceptors) - 1) < 0.04
pair_d = 0.1
direction = rng.normal(size=(trials, acceptors, 3))
direction /= np.linalg.norm(direction, axis=2)[:, :, None]
amp_pair = np.exp(1j * ((pos_d[:, :acceptors] + pair_d * direction) @ q_vec))
pair_intensity = np.mean(abs(amp_d.sum(1) - amp_pair.sum(1))**2)
qd = np.linalg.norm(q_vec) * pair_d
pair_expected = (donors - acceptors) + 2 * acceptors * (1 - np.sin(qd) / qd)
assert abs(pair_intensity / pair_expected - 1) < 0.04


# --- Partial waves for a screened charge; strength +1 repels, -1 attracts
def sigma_waves(strengths, ks, L, l_max=260, h=5e-4):
    # Numerov ratios on a logarithmic radial grid, all l at once
    s = np.asarray(strengths, float)[:, None, None]
    k = np.asarray(ks, float)[None, :, None]
    l = np.arange(l_max + 1)
    centrifugal = ((l + 0.5)**2)[None, None, :]
    steps = int(np.log(12 * L / 0.01) / h)
    r = 0.01 * np.exp(h * np.arange(steps + 1))
    pot = 2 * r * np.exp(-r / L) / a_eff

    def t_term(i):
        return h * h / 12 * (centrifugal + (s * pot[i] - (k * r[i])**2))

    ratio = np.exp((l + 0.5) * h)[None, None, :]
    for i in range(1, steps):
        ratio = 12 / (1 - t_term(i)) - 10 - 1 / ratio
    u_ratio = ratio * (1 - t_term(steps - 1)) / (1 - t_term(steps))
    u_ratio = u_ratio * np.exp(h / 2)
    z1, z2 = k * r[steps - 1], k * r[steps]
    ll = l[None, None, :]
    j1, j2 = z1 * spherical_jn(ll, z1), z2 * spherical_jn(ll, z2)
    y1, y2 = z1 * spherical_yn(ll, z1), z2 * spherical_yn(ll, z2)
    delta = np.arctan((j2 - u_ratio * j1) / (y2 - u_ratio * y1))
    terms = (l[:-1] + 1) * np.sin(np.diff(delta, axis=2))**2
    return 4 * np.pi / k[:, :, 0]**2 * terms.sum(axis=2)


L0, L1 = debye(ND), debye(ND - NA_half)
k3 = float(wave_number(3.0))
weak = sigma_waves([0.02, -0.02], [k3], L0).mean() / 0.02**2
assert abs(weak / sigma_born(k3, L0) - 1) < 0.005
x_few, w_few = roots_genlaguerre(6, 3.0)
k_few = wave_number(x_few)
rep0, att0 = sigma_waves([1, -1], k_few, L0)
rep1, att1 = sigma_waves([1, -1], k_few, L1)


def mobility_few(area_density):
    rate = speed(k_few) * area_density * 1e-12
    return sc.e / m * np.sum(w_few / x_few**1.5 / rate) / gamma(2.5) * 1e4


wave_0 = mobility_few(ND * att0)
wave_half = mobility_few(ND * att1 + NA_half * rep1)
wave_same_n = mobility_few((ND - NA_half) * att1)
few_born = mobility_few(ND * sigma_born(k_few, L0))
assert abs(few_born / mobility(ND, L0) - 1) < 0.01
assert wave_half < wave_0
assert abs(wave_half / wave_same_n - 1 / 3) < 0.05

# --- Mobility table, and the closed form with G frozen at E = 3 kT
NA_list = np.array([0.0, 2.5e14, 5.0e14, 7.5e14])
n_list, NI_list = ND - NA_list, ND + NA_list
L_list = debye(n_list)
mu_list = np.array([mobility(N, L) for N, L in zip(NI_list, L_list)])
assert np.all(np.diff(mu_list) < 0)
closed = (128 * np.sqrt(2 * np.pi) * eps**2 * kT**1.5 /
          (sc.e**3 * np.sqrt(m) * ND * 1e6 * G((2 * k3 * L0)**2)) * 1e4)
assert abs(closed / mu_list[0] - 1) < 0.05
mu_same_n = mobility(ND - NA_half, L1)
count_only = mobility(ND + NA_half, L0)

# --- Electron-electron collisions: dissipation elements from definition
v = rng.normal(scale=np.sqrt(0.5), size=(600000, 3))
v2 = rng.normal(scale=np.sqrt(0.5), size=(600000, 3))
z_hat = np.array([0.0, 0.0, 1.0])


def grad_second(u):      # gradient of u_z (5/2 - u^2)
    square = np.sum(u * u, axis=1)[:, None]
    return z_hat * (2.5 - square) - 2 * u[:, 2:3] * u


def dissipation(A, B, g):
    size = np.linalg.norm(g, axis=1)
    along = np.sum(A * g, axis=1) * np.sum(B * g, axis=1) / size**2
    return np.mean((np.sum(A * B, axis=1) - along) / size)


first = np.broadcast_to(z_hat, v.shape)
second = grad_second(v)
unit = 4 / (3 * np.sqrt(np.pi))
ei00 = dissipation(first, first, v) / unit
ei01 = dissipation(first, second, v) / unit
ei11 = dissipation(second, second, v) / unit
change = second - grad_second(v2)
ee11 = 0.5 * dissipation(change, change, v - v2) / unit
for found, expected in ((ei00, 1), (ei01, 1.5), (ei11, 3.25),
                        (ee11, np.sqrt(2))):
    assert abs(found / expected - 1) < 0.015

x_lag, w_lag = roots_genlaguerre(60, 0.0)


def mobility_two_term(NI, n, L, ee=True):
    log_term = w_lag * G((2 * wave_number(x_lag) * L)**2)
    p = 2.5 - x_lag
    a00, a01, a11 = (np.sum(log_term * f) for f in (1, p, p * p))
    second_diag = NI * a11 + (np.sqrt(2) * n * a00 if ee else 0.0)
    resist = NI * a00 - (NI * a01)**2 / second_diag
    k1 = wave_number(1.0)
    C = speed(k1) * 2 * np.pi / (a_eff**2 * k1**4) * 1e-12
    return sc.e / m / (unit * C * resist) * 1e4


two_no_ee = mobility_two_term(ND, ND, L0, ee=False)
assert 0.90 < two_no_ee / mu_list[0] < 1.0001   # variational lower bound
mu_ee = np.array([mobility_two_term(N, n, L)
                  for N, n, L in zip(NI_list, n_list, L_list)])
assert np.all(np.diff(mu_ee) < 0)
ee_same_n = mobility_two_term(ND - NA_half, ND - NA_half, L1)


# --- Freeze-out: solve charge neutrality with a hydrogen-like donor
def ionised_donors(n, temp):
    n1 = 0.5 * band_density(temp) * np.exp(-binding / (sc.k * temp))
    return ND / (1 + n / n1)


def carriers(NA, temp):
    return brentq(lambda n: n + NA - ionised_donors(n, temp),
                  0.0, ND - NA, xtol=1e3, rtol=1e-13)


for temp in (10.0, 77.0, 300.0):
    n1 = 0.5 * band_density(temp) * np.exp(-binding / (sc.k * temp))
    for NA in (0.0, 2e14, 5e14, 8e14):
        n_root = carriers(NA, temp)
        half_b = 0.5 * (NA + n1)
        c = n1 * (ND - NA)
        n_quadratic = c / (half_b + np.sqrt(half_b**2 + c))
        assert abs(n_root / n_quadratic - 1) < 1e-6
        step = 1e12
        NI_a = ionised_donors(n_root, temp) + NA
        n_next = carriers(NA + step, temp)
        NI_b = ionised_donors(n_next, temp) + NA + step
        assert 1 - 1e-5 < (NI_b - NI_a) / step < 2 + 1e-5


def frozen_mobility(NA):
    n = carriers(NA, T)
    plus = ionised_donors(n, T)
    n_screen = n + plus * (ND - plus) / ND
    d = 1e-4        # shift of Fermi energy / kT
    up, down = n * np.exp(d), n * np.exp(-d)
    response = (up - ionised_donors(up, T)
                - down + ionised_donors(down, T)) / (2 * d)
    assert abs(response / n_screen - 1) < 1e-5
    return n, plus + NA, mobility(plus + NA, debye(n_screen))


n_f0, NI_f0, mu_f0 = frozen_mobility(0.0)
n_f1, NI_f1, mu_f1 = frozen_mobility(NA_half)
assert mu_f1 < mu_f0
NI_cold0 = carriers(0.0, 10.0)
NI_cold1 = ionised_donors(carriers(NA_half, 10.0), 10.0) + NA_half


# --- Degeneracy: Debye screening against the Fermi-Dirac derivative
def fermi_density(eta):
    value = quad(lambda s: 2 * s * s * expit(eta - s * s), 0, 8,
                 epsabs=1e-13, epsrel=1e-11)[0]
    return band_density(T) * 2 / np.sqrt(np.pi) * value


eta0 = brentq(lambda e: fermi_density(e) - ND, -12, 3)
slope = (fermi_density(eta0 + 1e-3) - fermi_density(eta0 - 1e-3)) / 2e-3
degeneracy_shift = ND / slope - 1            # relative change of L^2
assert 0 < degeneracy_shift < 0.02

# --- Lattice scattering, and a screening length set by impurity spacing
lattice_rate = sc.e / (m * lattice_mobility * 1e-4)
total_0 = mobility(ND, L0, lattice_rate)
total_half = mobility(ND + NA_half, L1, lattice_rate)
spacing = [0.5 * (N * 1e-21)**(-1 / 3) for N in (ND, ND + NA_half)]
cut_0 = mobility(ND, spacing[0])
cut_half = mobility(ND + NA_half, spacing[1])
assert total_half < total_0 and cut_half < cut_0


# --- Donor-acceptor pairs: cross section relative to two separate ions
def pair_ratio(d):
    def weight(q):
        return q**3 / (q * q + L1**-2)**2
    full = quad(weight, 0, 2 * k3, limit=200)[0]
    assert abs(2 * full / G((2 * k3 * L1)**2) - 1) < 1e-7
    part = quad(lambda q: weight(q) * (1 - np.sinc(q * d / np.pi)),
                0, 2 * k3, limit=200)[0]
    return part / full


pairs = [pair_ratio(d) for d in (2.0, 10.0, 50.0)]
assert pairs[0] < pairs[1] < pairs[2]
near = gamma(4 / 3) * (3 / (4 * np.pi * NA_half * 1e-21))**(1 / 3)
coulomb_length = sc.e**2 / (4 * np.pi * eps * sc.k * growth_T) * 1e9
pair_excess = np.exp(coulomb_length / near) - 1

print(f"Mass ratio {mass_ratio}, dielectric constant {eps_r}, T = {T} K")
print(f"Donor density = {ND:.2e} cm^-3")
print(f"Thermal energy = {kT / sc.e * 1e3:.3f} meV")
print(f"Effective Bohr radius = {a_eff:.2f} nm")
print(f"Hydrogen-like donor depth = {binding / sc.e * 1e3:.2f} meV")
print(f"Wave number at 3 kT = {k3:.4f} 1/nm; k*a = {k3 * a_eff:.2f}")
print("Table: NA, n, NI (cm^-3); L (nm); mobility (cm2/Vs); cond. (S/cm)")
for NA, n, NI, L, mu in zip(NA_list, n_list, NI_list, L_list, mu_list):
    print(f"  {NA:.2e} {n:.2e} {NI:.2e} {L:.1f} {mu:.4g} "
          f"{sc.e * n * mu:.4g}")
print(f"G at 3 kT, NA=0: {G((2*k3*L0)**2):.3f}; "
      f"half compensated: {G((2*k3*L1)**2):.3f}")
print(f"Closed-form mobility, NA=0 = {closed:.4g} cm2/Vs")
print(f"Half/none mobility ratio = {mu_list[2] / mu_list[0]:.3f}")
print(f"  from scatterer count alone = {count_only / mu_list[0]:.3f}")
print(f"  from weaker screening = {mu_list[2] / count_only:.3f}")
print(f"Uncompensated, same n: mobility = {mu_same_n:.4g} cm2/Vs")
print(f"Compensated/uncompensated at same n = {mu_list[2]/mu_same_n:.3f}")
print(f"Random-site intensity, 40 donors 20 acceptors = "
      f"{random_intensity:.2f}")
print(f"With 20 close pairs = {pair_intensity:.2f}; "
      f"formula = {pair_expected:.2f}")
print(f"Weak-charge wave/Born cross section = "
      f"{weak / sigma_born(k3, L0):.5f}")
print(f"Partial-wave mobility, none = {wave_0:.4g} cm2/Vs")
print(f"Partial-wave mobility, half = {wave_half:.4g} cm2/Vs")
print(f"Partial-wave half/none ratio = {wave_half / wave_0:.3f}")
print(f"Partial-wave same-n ratio = {wave_half / wave_same_n:.3f}")
print(f"Dissipation elements ei00 ei01 ei11 ee11 = "
      f"{ei00:.3f} {ei01:.3f} {ei11:.3f} {ee11:.3f}")
print(f"Two-term/full mobility without e-e = {two_no_ee/mu_list[0]:.3f}")
print("Mobility with e-e, table order (cm2/Vs) = "
      + " ".join(f"{mu:.4g}" for mu in mu_ee))
print(f"With e-e: half/none = {mu_ee[2] / mu_ee[0]:.3f}; "
      f"same n = {mu_ee[2] / ee_same_n:.3f}")
print(f"Freeze-out 77 K, none: n = {n_f0:.3e}, NI = {NI_f0:.3e} cm^-3")
print(f"Freeze-out 77 K, half: n = {n_f1:.3e}, NI = {NI_f1:.3e} cm^-3")
print(f"Freeze-out mobility none, half = {mu_f0:.4g}, {mu_f1:.4g} cm2/Vs")
print(f"Charged centres at 10 K, none = {NI_cold0:.3e} cm^-3")
print(f"Charged centres at 10 K, half = {NI_cold1:.3e} cm^-3")
print(f"Degeneracy change of L^2, NA=0 = {100*degeneracy_shift:.2f} %")
print(f"Rough lattice mobility input = {lattice_mobility:.1e} cm2/Vs")
print(f"Total mobility none, half = {total_0:.4g}, {total_half:.4g} cm2/Vs")
print(f"Half-spacing cutoffs none, half = "
      f"{spacing[0]:.1f}, {spacing[1]:.1f} nm")
print(f"Half/none ratio with these cutoffs = {cut_half / cut_0:.3f}")
print("Pair/separate cross section at 2, 10, 50 nm = "
      + " ".join(f"{p:.4f}" for p in pairs))
print(f"Mean distance to nearest acceptor = {near:.1f} nm")
print(f"Coulomb length at {growth_T:.0f} K = {coulomb_length:.2f} nm")
print(f"Pair excess at that distance = {100 * pair_excess:.1f} %")
print("verified")
```

Output:

```
Mass ratio 0.067, dielectric constant 12.9, T = 77.0 K
Donor density = 1.00e+15 cm^-3
Thermal energy = 6.635 meV
Effective Bohr radius = 10.19 nm
Hydrogen-like donor depth = 5.48 meV
Wave number at 3 kT = 0.1871 1/nm; k*a = 1.91
Table: NA, n, NI (cm^-3); L (nm); mobility (cm2/Vs); cond. (S/cm)
  0.00e+00 1.00e+15 1.00e+15 68.8 2.549e+05 40.84
  2.50e+14 7.50e+14 1.25e+15 79.4 1.939e+05 23.3
  5.00e+14 5.00e+14 1.50e+15 97.3 1.511e+05 12.1
  7.50e+14 2.50e+14 1.75e+15 137.6 1.166e+05 4.671
G at 3 kT, NA=0: 5.499; half compensated: 6.190
Closed-form mobility, NA=0 = 2.597e+05 cm2/Vs
Half/none mobility ratio = 0.593
  from scatterer count alone = 0.667
  from weaker screening = 0.889
Uncompensated, same n: mobility = 4.533e+05 cm2/Vs
Compensated/uncompensated at same n = 0.333
Random-site intensity, 40 donors 20 acceptors = 59.84
With 20 close pairs = 32.15; formula = 31.92
Weak-charge wave/Born cross section = 0.99995
Partial-wave mobility, none = 2.639e+05 cm2/Vs
Partial-wave mobility, half = 1.624e+05 cm2/Vs
Partial-wave half/none ratio = 0.615
Partial-wave same-n ratio = 0.343
Dissipation elements ei00 ei01 ei11 ee11 = 0.999 1.496 3.241 1.415
Two-term/full mobility without e-e = 0.986
Mobility with e-e, table order (cm2/Vs) = 1.74e+05 1.451e+05 1.237e+05 1.043e+05
With e-e: half/none = 0.711; same n = 0.408
Freeze-out 77 K, none: n = 9.302e+14, NI = 9.302e+14 cm^-3
Freeze-out 77 K, half: n = 4.639e+14, NI = 1.464e+15 cm^-3
Freeze-out mobility none, half = 2.738e+05, 1.548e+05 cm2/Vs
Charged centres at 10 K, none = 4.680e+13 cm^-3
Charged centres at 10 K, half = 1.002e+15 cm^-3
Degeneracy change of L^2, NA=0 = 0.62 %
Rough lattice mobility input = 3.0e+05 cm2/Vs
Total mobility none, half = 1.189e+05, 8.778e+04 cm2/Vs
Half-spacing cutoffs none, half = 50.0, 43.7 nm
Half/none ratio with these cutoffs = 0.705
Pair/separate cross section at 2, 10, 50 nm = 0.0147 0.2670 0.7620
Mean distance to nearest acceptor = 69.8 nm
Coulomb length at 900 K = 1.44 nm
Pair excess at that distance = 2.1 %
verified
```
